# A Turning-Point Stack for the Preisach Ferroelectric: Memory Properties and Errors: verification in Python

```python
"""Preisach ferroelectric driven by a stack of field turning points.

Result under test: after a reversal at field M the polarization is
    P(E) = P(M) - 2 Ps F(M, E)   (falling),   P(E) = P(m) + 2 Ps F(E, m)   (rising),
where F(u, l) is the share of relays with l <= b <= a <= u (a: up-switching field,
b: down-switching field).  Turning points that are reached or passed are deleted in pairs.
Return-point memory, wiping-out and congruency are checked on explicit relays.
Fields are in MV/cm and polarizations in uC/cm2 unless a name says otherwise.
"""
import copy
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad
from scipy.optimize import brentq
from scipy.special import expit

PS = 20.0            # saturation polarization, uC/cm2
EC = 1.0             # centre of the switching-field distribution, MV/cm
WIDTH = 0.25         # logistic width of that distribution, MV/cm
FIELD_SI = 1e8       # V/m in one MV/cm
POL_SI = 1e-2        # C/m2 in one uC/cm2
rng = np.random.default_rng(7)


def relay_mass(coercive, width):
    """Share of the product density that lies in a >= b."""
    k = coercive / width
    return 1 / (1 - np.exp(-2 * k)) - k / (2 * np.sinh(k) ** 2)


def everett(upper, lower, coercive=EC, width=WIDTH):
    k = coercive / width

    def up_cdf(e):
        return expit((e - coercive) / width)

    def down_cdf(e):
        return expit((e + coercive) / width)

    def primitive(e):
        log_part = np.logaddexp(e / width, k) - np.logaddexp(e / width, -k)
        return log_part / (4 * np.sinh(k) ** 2) + up_cdf(e) / (1 - np.exp(-2 * k))

    raw = (primitive(upper) - primitive(lower)
           - down_cdf(lower) * (up_cdf(upper) - up_cdf(lower)))
    return raw / relay_mass(coercive, width)


class TurningPointStack:
    """Starts in negative saturation; points alternate minimum, maximum, ..."""

    def __init__(self, coercive=EC, width=WIDTH, wipe=True):
        self.coercive, self.width, self.wipe = coercive, width, wipe
        self.points, self.values = [-np.inf], [-PS]
        self.field, self.pol = -np.inf, -PS
        self.share = 0.0

    def apply(self, new_field):
        if new_field == self.field:
            return self.pol
        rising = new_field > self.field
        on_rising_leg = len(self.points) % 2 == 1
        if rising != on_rising_leg:
            self.points.append(self.field)
            self.values.append(self.pol)
        while self.wipe and len(self.points) > 2 and (
                new_field >= self.points[-2] if rising else new_field <= self.points[-2]):
            del self.points[-2:], self.values[-2:]
        last = self.points[-1]
        self.share = everett(max(last, new_field), min(last, new_field),
                             self.coercive, self.width)
        self.pol = self.values[-1] + (2 if rising else -2) * PS * self.share
        self.field = new_field
        return self.pol

    def run(self, fields):
        return np.array([self.apply(e) for e in fields])

    def peek(self, trial_field):
        return copy.deepcopy(self).apply(trial_field)


# ---- explicit relays on a fine mesh of the (a, b) half-plane ----
def logistic_density(x, centre):
    c = expit((x - centre) / WIDTH)
    return c * (1 - c) / WIDTH


cell = 0.01
centres = (np.arange(1000) + 0.5) * cell - 5.0
mesh_a, mesh_b = np.meshgrid(centres, centres, indexing="ij")
inside = mesh_a >= mesh_b
relay_a, relay_b = mesh_a[inside], mesh_b[inside]
weights = logistic_density(relay_a, EC) * logistic_density(relay_b, -EC) * cell ** 2
weights[relay_a == relay_b] *= 0.5          # diagonal cells are half inside
mesh_mass = weights.sum()
weights /= mesh_mass


def run_relays(fields):
    """Polarization after every field value, and the final state of each relay."""
    up = np.zeros(relay_a.size, dtype=bool)
    out = []
    for e in fields:
        up[relay_a <= e] = True
        up[relay_b >= e] = False
        out.append(PS * (2 * weights[up].sum() - 1))
    return np.array(out), up


# Everett function against double quadrature of the density
assert abs(mesh_mass - relay_mass(EC, WIDTH)) < 1e-5
for u, l in [(1.2, -0.8), (0.5, -1.5), (2.0, 0.3)]:
    direct = dblquad(lambda b, a: logistic_density(a, EC) * logistic_density(b, -EC),
                     l, u, lambda a: l, lambda a: a)[0] / mesh_mass
    assert abs(direct - everett(u, l)) < 1e-5

# stack against relays: random part, shrinking alternation, random part
shrinking = [(-1) ** j * (300 - 5 * j) / 100 for j in range(58)]
history = np.concatenate([rng.integers(-250, 251, 100) / 100, shrinking,
                          rng.integers(-60, 61, 20) / 100,
                          rng.integers(-200, 201, 80) / 100])
relay_pol, _ = run_relays(history)
stack = TurningPointStack()
stack_pol, depth = [], 0
for e in history:
    stack_pol.append(stack.apply(e))
    depth = max(depth, len(stack.points) - 1)
stack_error = np.max(np.abs(np.array(stack_pol) - relay_pol))
no_wipe_error = np.max(np.abs(TurningPointStack(wipe=False).run(history) - relay_pol))
assert stack_error < 1e-3 * PS
assert no_wipe_error > 0.05 * PS

# return-point memory on complete relay states, and its condition
before = [2.0, -1.2, 0.9]
state_before = run_relays(before)[1]
state_closed = run_relays(before + [-0.7, 0.4, -1.2, 0.9])[1]
state_broken = run_relays(before + [-1.5, 0.9])[1]
assert np.array_equal(state_before, state_closed)
assert not np.array_equal(state_before, state_broken)
rpm_p = TurningPointStack().run(before)[-1]
rpm_broken_p = TurningPointStack().run(before + [-1.5, 0.9])[-1]
assert abs(rpm_broken_p - run_relays(before + [-1.5, 0.9])[0][-1]) < 1e-3 * PS

# wiping-out on complete relay states
assert np.array_equal(run_relays([2.0, -1.2, 0.9, -0.6, 0.5, 1.3])[1],
                      run_relays([2.0, -1.2, 1.3])[1])

# congruency between equal field limits after two different histories
low, high = -0.8, 1.2
sweep = [k / 10 for k in range(-8, 13)] + [k / 10 for k in range(11, -9, -1)]
after_negative, after_positive = [-3.0, high, low], [3.0, low]
loop_n = run_relays(after_negative + sweep)[0][-len(sweep):]
loop_p = run_relays(after_positive + sweep)[0][-len(sweep):]
assert np.max(np.abs((loop_n - loop_n[0]) - (loop_p - loop_p[0]))) < 1e-9
height = 2 * PS * everett(high, low)
assert abs((loop_n.max() - loop_n.min()) - height) < 1e-3 * PS
stack_n = TurningPointStack().run(after_negative + sweep)[-len(sweep):]
stack_p = TurningPointStack().run(after_positive + sweep)[-len(sweep):]
assert np.max(np.abs(stack_n - loop_n)) < 1e-3 * PS
assert np.max(np.abs(stack_p - loop_p)) < 1e-3 * PS
shift = stack_p[0] - stack_n[0]
assert shift > 0.1 * PS

print(f"Ps = {PS} uC/cm2, Ec = {EC} MV/cm, width s = {WIDTH} MV/cm")
print(f"share of product density with a >= b: N = {relay_mass(EC, WIDTH):.5f}")
print(f"explicit relays: {relay_a.size}, field samples: {history.size}")
print(f"largest stack-relay difference = {stack_error:.1e} uC/cm2")
print(f"same without deletion of points = {no_wipe_error:.2f} uC/cm2")
print(f"most finite turning points stored = {depth}")

# ---- worked history ----
worked = [3.0, -1.1, 1.1, -0.9, 1.1, -0.9, 0.8, 1.4]
film = TurningPointStack()
worked_pol = []
print("worked history: E (MV/cm) | F of leg | P (uC/cm2) | stored points (MV/cm)")
for e in worked:
    worked_pol.append(film.apply(e))
    stored = ", ".join(f"{x:g}" for x in film.points)
    print(f"  {e:5.1f} | {film.share:.5f} | {film.pol:8.3f} | {stored}")
assert np.max(np.abs(np.array(worked_pol) - run_relays(worked)[0])) < 1e-3 * PS
assert abs(worked_pol[4] - worked_pol[2]) < 1e-10
short_route = run_relays([3.0, -1.1, 1.4])[0][-1]
assert abs(worked_pol[-1] - short_route) < 1e-3 * PS
print(f"relays taken 3.0, -1.1, 1.4 directly: P = {short_route:.3f} uC/cm2")

major = TurningPointStack()
major.apply(3.0)
remanent = major.peek(0.0)
coercive_field = -brentq(major.peek, -2.0, 0.0)
print(f"major loop: Pr = {remanent:.2f} uC/cm2, coercive field = {coercive_field:.4f} MV/cm")
print(f"P at 0.9 MV/cm first / after dip to -1.5: {rpm_p:.3f} / {rpm_broken_p:.3f} uC/cm2")
print(f"minor loop {low} to {high} MV/cm: F = {everett(high, low):.5f}, "
      f"height = {height:.3f} uC/cm2")
print(f"  P at lower limit after negative saturation = {stack_n[0]:.3f} uC/cm2")
print(f"  P at lower limit after positive saturation = {stack_p[0]:.3f} uC/cm2")
print(f"  vertical shift between the loops = {shift:.3f} uC/cm2")

# ---- neglected effects: series dead layer and applied voltage ----
t_film, eps_film = 10e-9, 30.0
t_dead, eps_dead = 0.5e-9, 30.0
eps_sio2 = 3.9


def stack_voltage(field, pol):
    charge = const.epsilon_0 * eps_film * field * FIELD_SI + pol * POL_SI
    return field * FIELD_SI * t_film + t_dead * charge / (const.epsilon_0 * eps_dead)


def run_voltages(voltages):
    model, out = TurningPointStack(), []
    for v in voltages:
        e = brentq(lambda x: stack_voltage(x, model.peek(x)) - v, -8, 8, xtol=1e-13)
        out.append((e, model.apply(e)))
    return np.array(out)


v_low, v_high = -0.8, 1.6
volt_n = run_voltages([-4.0, v_high, v_low, v_high])
volt_p = run_voltages([4.0, v_low, v_high, v_low])
assert abs(volt_n[3, 1] - volt_n[1, 1]) < 1e-7      # loops still close in voltage
assert abs(volt_p[3, 1] - volt_p[1, 1]) < 1e-7
height_n = volt_n[1, 1] - volt_n[2, 1]
height_p = volt_p[2, 1] - volt_p[1, 1]
assert abs(height_n - height_p) > 0.01 * PS          # but are not congruent
print(f"film {t_film*1e9:.0f} nm, eps {eps_film:.0f}; dead layer {t_dead*1e9:.1f} nm, "
      f"eps {eps_dead:.0f}")
print(f"voltage limits {v_low} and {v_high} V, film fields and loop height:")
print(f"  after negative saturation: {volt_n[2,0]:.3f} to {volt_n[1,0]:.3f} MV/cm, "
      f"{height_n:.3f} uC/cm2")
print(f"  after positive saturation: {volt_p[1,0]:.3f} to {volt_p[2,0]:.3f} MV/cm, "
      f"{height_p:.3f} uC/cm2")
dead_drop = stack_voltage(0.0, remanent)
print(f"dead-layer voltage at Pr and zero film field = {dead_drop:.3f} V")
sio2_field = remanent * POL_SI / (const.epsilon_0 * eps_sio2) / FIELD_SI
print(f"SiO2 interlayer (eps {eps_sio2}) field at Pr, no trapped charge = {sio2_field:.1f} MV/cm")
linear = const.epsilon_0 * eps_film * 3.0 * FIELD_SI / POL_SI
print(f"linear charge eps0*eps*E at 3 MV/cm = {linear:.2f} uC/cm2")

# ---- neglected effects: time at constant field and temperature, time = t0 exp(Ea T0 / (E T)) ----
attempt, dwell, t_room, t_hot = 1e-12, 1e-5, 300.0, 358.0
activation = EC * np.log(dwell / attempt)


def switching_field(time, temperature):
    return brentq(lambda e: np.log(attempt / time) + activation * t_room / (e * temperature),
                  0.05, 20.0)


fast_factor = np.log(dwell / attempt) / np.log(dwell / 10 / attempt)
hot_factor = t_room / t_hot
assert abs(switching_field(dwell / 10, t_room) / EC - fast_factor) < 1e-8
assert abs(switching_field(dwell, t_hot) / EC - hot_factor) < 1e-8
print(f"attempt time {attempt*1e12:.0f} ps, dwell time {dwell*1e6:.0f} us, {t_room:.0f} K")
for label, factor in [("dwell ten times shorter", fast_factor), (f"at {t_hot:.0f} K", hot_factor)]:
    changed = TurningPointStack(EC * factor, WIDTH * factor).run(worked)[-1]
    print(f"  {label}: switching fields x {factor:.3f}, final P = {changed:.2f} uC/cm2")

# ---- neglected effects: tunnelling leakage at the largest field ----
# zero-temperature estimate without image-force lowering of the barrier
barrier_ev, mass_ratio, peak_field = 2.0, 0.2, 3.0
barrier, mass = barrier_ev * const.e, mass_ratio * const.m_e
force = const.e * peak_field * FIELD_SI
exponent = 4 * np.sqrt(2 * mass) * barrier ** 1.5 / (3 * const.hbar * force)
leak = (const.e * const.m_e * force ** 2 / (16 * np.pi ** 2 * const.hbar * mass * barrier)
        * np.exp(-exponent))


def barrier_action(depth_ev):
    """Twice the integral of the decay constant through the triangular barrier."""
    top = barrier + depth_ev * const.e
    return 2 * top / force * quad(
        lambda y: np.sqrt(2 * mass * top * (1 - y)) / const.hbar, 0, 1)[0]


supply = quad(lambda w: w * np.exp(-barrier_action(w)), 0, 1.0, epsabs=0, epsrel=1e-6)[0]
leak_direct = const.e * const.m_e / (2 * np.pi ** 2 * const.hbar ** 3) * supply * const.e ** 2
assert abs(leak / leak_direct - 1) < 0.10     # closed form expands the exponent to first order
print(f"tunnelling: barrier {barrier_ev} eV, mass {mass_ratio} m0, field {peak_field} MV/cm")
print(f"  exponent = {exponent:.2f}, current = {leak*1e-4:.1e} A/cm2")
print(f"  charge leaked in the dwell time = {leak*dwell/POL_SI:.1e} uC/cm2")

# ---- neglected effects: few domains in a small transistor ----
gate_length, gate_width, grain = 30.0, 80.0, 10.0      # nm
domains = int(round(gate_length * gate_width / grain ** 2))
devices = 20000
draw_a = rng.logistic(EC, WIDTH, 490000)
draw_b = rng.logistic(-EC, WIDTH, 490000)
keep = draw_a >= draw_b
few_a = draw_a[keep][:devices * domains].reshape(devices, domains)
few_b = draw_b[keep][:devices * domains].reshape(devices, domains)
few_up = np.zeros(few_a.shape, dtype=bool)
for e in worked:
    few_up[few_a <= e] = True
    few_up[few_b >= e] = False
device_pol = PS * (2 * few_up.mean(axis=1) - 1)
spread = PS * np.sqrt((1 - (worked_pol[-1] / PS) ** 2) / domains)
assert abs(device_pol.mean() - worked_pol[-1]) < 0.15
assert abs(device_pol.std() / spread - 1) < 0.04
print(f"gate {gate_length:.0f} nm x {gate_width:.0f} nm, grain {grain:.0f} nm: {domains} domains")
print(f"  spread of final P between devices: formula {spread:.2f}, "
      f"sampled {device_pol.std():.2f} uC/cm2")
print("OK")
```

Output:

```
Ps = 20.0 uC/cm2, Ec = 1.0 MV/cm, width s = 0.25 MV/cm
share of product density with a >= b: N = 0.99765
explicit relays: 500500, field samples: 258
largest stack-relay difference = 3.5e-04 uC/cm2
same without deletion of points = 37.82 uC/cm2
most finite turning points stored = 59
worked history: E (MV/cm) | F of leg | P (uC/cm2) | stored points (MV/cm)
    3.0 | 0.99966 |   19.987 | -inf
   -1.1 | 0.59758 |   -3.917 | -inf, 3
    1.1 | 0.35699 |   10.363 | -inf, 3, -1.1
   -0.9 | 0.23861 |    0.818 | -inf, 3, -1.1, 1.1
    1.1 | 0.35699 |   10.363 | -inf, 3, -1.1
   -0.9 | 0.23861 |    0.818 | -inf, 3, -1.1, 1.1
    0.8 | 0.12262 |    5.723 | -inf, 3, -1.1, 1.1, -0.9
    1.4 | 0.49698 |   15.963 | -inf, 3, -1.1
relays taken 3.0, -1.1, 1.4 directly: P = 15.963 uC/cm2
major loop: Pr = 19.32 uC/cm2, coercive field = 1.0009 MV/cm
P at 0.9 MV/cm first / after dip to -1.5: 3.219 / -1.224 uC/cm2
minor loop -0.8 to 1.2 MV/cm: F = 0.21224, height = 8.490 uC/cm2
  P at lower limit after negative saturation = -0.919 uC/cm2
  P at lower limit after positive saturation = 7.648 uC/cm2
  vertical shift between the loops = 8.567 uC/cm2
film 10 nm, eps 30; dead layer 0.5 nm, eps 30
voltage limits -0.8 and 1.6 V, film fields and loop height:
  after negative saturation: -0.794 to 1.321 MV/cm, 9.497 uC/cm2
  after positive saturation: -0.860 to 1.238 MV/cm, 10.441 uC/cm2
dead-layer voltage at Pr and zero film field = 0.364 V
SiO2 interlayer (eps 3.9) field at Pr, no trapped charge = 55.9 MV/cm
linear charge eps0*eps*E at 3 MV/cm = 7.97 uC/cm2
attempt time 1 ps, dwell time 10 us, 300 K
  dwell ten times shorter: switching fields x 1.167, final P = 14.45 uC/cm2
  at 358 K: switching fields x 0.838, final P = 18.00 uC/cm2
tunnelling: barrier 2.0 eV, mass 0.2 m0, field 3.0 MV/cm
  exponent = 28.80, current = 1.1e-05 A/cm2
  charge leaked in the dwell time = 1.1e-04 uC/cm2
gate 30 nm x 80 nm, grain 10 nm: 24 domains
  spread of final P between devices: formula 2.46, sampled 2.45 uC/cm2
OK
```
